# Does adding inverse lengths give the in-plane conductivity of a film?: a program that tests the result

```python
"""
Heat flow along a film with diffuse walls, gray isotropic phonons.
Result under test, with delta = thickness / bulk mean free path:
  F = k_film/k_bulk = 1 - 3/(8 delta) + 3/(2 delta) [E3(delta) - E5(delta)]
  F -> (3 delta/4) [ln(1/delta) + 1 - gamma] + delta^2/2   for small delta.
The rule 1/L_eff = 1/L_bulk + 1/(a*thickness) has no such logarithm.
mu = absolute cosine between phonon direction and film normal.
E_n = exponential integral, gamma = Euler's constant.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expn

GAMMA = np.euler_gamma


def film_ratio(delta):
    return 1 - 3 / (8 * delta) + 1.5 / delta * (expn(3, delta) - expn(5, delta))


def thin_ratio(delta):
    return 0.75 * delta * (np.log(1 / delta) + 1 - GAMMA) + delta**2 / 2


def rule_ratio(delta, a):
    return a * delta / (1 + a * delta)


def needed_multiple(delta):
    """Multiple a that would make the inverse-length rule exact."""
    f = film_ratio(delta)
    return f / (delta * (1 - f))


def direction_factor(t):
    """Thickness average of 1 - exp(-distance/(mu*L_bulk)), t = delta/mu."""
    return 1 + np.expm1(-t) / t


def band(delta, low, high, factor=direction_factor):
    """Part of F from low < mu < high, integrated in u = -ln(mu)."""
    def integrand(u):
        mu = np.exp(-u)
        return 1.5 * (1 - mu**2) * factor(delta / mu) * mu
    return quad(integrand, -np.log(high), -np.log(max(low, 1e-17)),
                epsabs=0, epsrel=1e-9, limit=300)[0]


def boltzmann_ratio(delta, cells=4000):
    """Implicit Euler solution of (mu/delta) dh/ds = 1-h, h(0)=0, 0<s<1."""
    x, w = np.polynomial.legendre.leggauss(60)
    x, w = (x + 1) / 2, w / 2
    mu, weight = x**2, 2 * x * w
    r = delta / (cells * mu)
    h = np.zeros_like(mu)
    mean = np.zeros_like(mu)
    for _ in range(cells):
        new = (h + r) / (1 + r)
        mean += (h + new) / (2 * cells)
        h = new
    return np.sum(1.5 * (1 - mu**2) * weight * mean)


def random_walk_ratio(delta, walkers=40000, duration=100.0):
    """In-plane diffusion over its bulk value; speed = L_bulk = 1."""
    rng = np.random.default_rng(12345)
    z = delta * rng.random(walkers)
    mu = 2 * rng.random(walkers) - 1      # signed cosine here
    x, y = np.zeros(walkers), np.zeros(walkers)
    left = np.full(walkers, duration)
    while left.max() > 0:
        to_wall = np.where(mu > 0, delta - z, z) / np.abs(mu)
        free = rng.exponential(size=walkers)
        step = np.minimum(np.minimum(free, to_wall), left)
        phi = 2 * np.pi * rng.random(walkers)
        along = step * np.sqrt(1 - mu**2)
        x += along * np.cos(phi)
        y += along * np.sin(phi)
        hit = to_wall <= free
        z = np.where(hit, np.where(mu > 0, delta, 0.0), z + mu * step)
        left -= step
        u = rng.random(walkers)
        mu = np.where(hit, -np.sign(mu) * np.sqrt(u), 2 * u - 1)
    return 3 * np.mean(x**2 + y**2) / (4 * duration)


def wire_ratio(delta):
    """Diffuse circular wire, delta = diameter/L_bulk, by chord average."""
    x, w = np.polynomial.legendre.leggauss(300)
    angle, weight = np.pi / 4 * (x + 1), np.pi / 4 * w
    theta, phi = angle[:, None], angle[None, :]
    g = direction_factor(delta * np.cos(phi) / np.sin(theta))
    inner = np.sum(4 / np.pi * np.cos(phi)**2 * g * weight[None, :], axis=1)
    return 3 * np.sum(np.sin(angle) * np.cos(angle)**2 * inner * weight)


# Closed form against angular quadrature, transport equation, random walk
for delta in (1e-3, 0.1, 1.0, 10.0):
    assert abs(band(delta, 0, 1) / film_ratio(delta) - 1) < 1e-7
test_delta = 0.2
f_boltz = boltzmann_ratio(test_delta)
f_walk = random_walk_ratio(test_delta)
assert abs(f_boltz - film_ratio(test_delta)) < 1e-3
# 3 percent: sampling noise 0.5 percent plus finite-duration bias below 1 percent
assert abs(f_walk / film_ratio(test_delta) - 1) < 0.03

# Thin and thick limits, against quadrature
assert abs(band(0.01, 0, 1) - thin_ratio(0.01)) < 1e-6
assert abs(band(10.0, 0, 1) - (1 - 3 / 80)) < 1e-6

# Origin of the logarithm: equal decades, and its loss under an angular cutoff
for low, high in ((1e-3, 1e-2), (1e-2, 1e-1)):
    predicted = 0.75 * (np.log(high / low) - (high**2 - low**2) / 2)
    assert abs(band(1e-5, low, high) / 1e-5 - predicted) < 5e-3
cut = [band(q, 0.1, 1) / q for q in (1e-5, 1e-6)]
full = [band(q, 0, 1) / q for q in (1e-5, 1e-6)]
assert abs(cut[1] - cut[0]) < 1e-3
assert abs(full[1] - full[0] - 0.75 * np.log(10)) < 1e-3

# Adding inverse lengths direction by direction keeps the logarithm
directional = band(1e-4, 0, 1, lambda t: t / (t + 2)) / 1e-4
directional_limit = 0.75 * (np.log(2 / 1e-4) - 0.5)
assert abs(directional - directional_limit) < 1e-3

# Lower bounds, and the shape of the needed multiple
t_scan = np.logspace(-3, 3, 400)
assert np.all(direction_factor(t_scan) >= t_scan / (t_scan + 2))
scan = np.logspace(-4, 2, 1200)
f_scan = film_ratio(scan)
assert np.all(f_scan > scan / (scan + 0.75))
assert np.all(f_scan > rule_ratio(scan, 1))
lowest = minimize_scalar(needed_multiple, bounds=(0.1, 5), method="bounded")
crossing = brentq(lambda q: needed_multiple(q) - 8 / 3, 0.02, 0.5)
rule83 = rule_ratio(scan, 8 / 3)
assert np.all(rule83[scan < 0.99 * crossing] < f_scan[scan < 0.99 * crossing])
assert np.all(rule83[scan > 1.01 * crossing] > f_scan[scan > 1.01 * crossing])
excess = rule83 / f_scan - 1
worst = np.argmax(excess)

# Wire: effective path tends to the diameter
wire = [wire_ratio(1 / k) * k for k in (10, 100, 1000)]
assert abs(wire[-1] - 1) < 0.01

# Worked example
d_nm, heat_capacity, speed = 100.0, 1.0e5, 5000.0
paths_nm = np.array([1e1, 1e2, 1e3, 1e4, 1e5])
deltas = d_nm / paths_nm
exact_nm = film_ratio(deltas) * paths_nm
assert abs(exact_nm[-1] - exact_nm[-2] - 0.75 * np.log(10) * d_nm) < 2


def conductivity(length_nm):
    return heat_capacity * speed * length_nm * 1e-9 / 3


print(f"check at delta = {test_delta}: F closed form {film_ratio(test_delta):.4f}")
print(f"  F Boltzmann grid {f_boltz:.4f}, F random walk {f_walk:.4f}")
print(f"  F rule a=1 {rule_ratio(test_delta, 1):.4f}, "
      f"rule a=8/3 {rule_ratio(test_delta, 8/3):.4f}")
print(f"film thickness {d_nm:.0f} nm, speed {speed:.0f} m/s")
print(f"heat capacity {heat_capacity:.1e} J/(m^3 K)")
print("effective path in nm:")
print("bulk path nm | delta | F | exact | thin formula | a=1 | a=8/3")
for L, q, e in zip(paths_nm, deltas, exact_nm):
    thin = f"{thin_ratio(q) * L:.1f}" if q < 0.5 else "-"
    print(f"{L:.0f} | {q:.3g} | {film_ratio(q):.5f} | {e:.1f} | {thin} | "
          f"{rule_ratio(q, 1) * L:.1f} | {rule_ratio(q, 8/3) * L:.1f}")
print("conductivity in W/(m K):")
print("bulk path nm | bulk | film exact | a=1 | a=8/3")
for L, q, e in zip(paths_nm, deltas, exact_nm):
    print(f"{L:.0f} | {conductivity(L):.2f} | {conductivity(e):.2f} | "
          f"{conductivity(rule_ratio(q, 1) * L):.2f} | "
          f"{conductivity(rule_ratio(q, 8/3) * L):.2f}")
print(f"log growth per decade of bulk path: {0.75*np.log(10)*d_nm:.1f} nm")
print(f"computed growth, last decade: {exact_nm[-1]-exact_nm[-2]:.1f} nm")
print(f"angular parts of effective path, bulk path {paths_nm[-1]:.0f} nm:")
for low, high in ((0.1, 1), (0.01, 0.1), (0.001, 0.01), (0, 0.001)):
    print(f"  mu {low} to {high}: "
          f"{band(deltas[-1], low, high) * paths_nm[-1]:.1f} nm")
share = band(deltas[-1], 0, 0.1) / film_ratio(deltas[-1])
bulk_share = 1.5 * quad(lambda m: 1 - m**2, 0, 0.1)[0]
print(f"heat share of mu < 0.1: film {share:.3f}, bulk {bulk_share:.3f}")
print("effective path / thickness at delta = 1e-5, 1e-6:")
print(f"  all directions {full[0]:.3f}, {full[1]:.3f}")
print(f"  only mu > 0.1 {cut[0]:.3f}, {cut[1]:.3f}")
print(f"directional rule at delta = 1e-4: {directional:.3f} thicknesses")
print(f"  exact there: {film_ratio(1e-4)/1e-4:.3f} thicknesses")
print("multiple a needed to make the rule exact:")
for q in (1e-4, 1e-3, 1e-2, 0.1, 1.0, 10.0):
    print(f"  delta {q:g}: a = {needed_multiple(q):.3f}")
print(f"minimum a = {lowest.fun:.3f} at delta = {lowest.x:.3f}")
print(f"a = 8/3 crosses exact curve at delta = {crossing:.4f}")
print(f"largest excess of 8/3 rule: {100*excess[worst]:.2f} percent "
      f"at delta = {scan[worst]:.2f}")
print("wire effective path / diameter, bulk path 10, 100, 1000 diameters:")
print("  " + ", ".join(f"{value:.4f}" for value in wire))
print("tests ok")
```

It prints:

```
check at delta = 0.2: F closed form 0.3230
  F Boltzmann grid 0.3230, F random walk 0.3230
  F rule a=1 0.1667, rule a=8/3 0.3478
film thickness 100 nm, speed 5000 m/s
heat capacity 1.0e+05 J/(m^3 K)
effective path in nm:
bulk path nm | delta | F | exact | thin formula | a=1 | a=8/3
10 | 10 | 0.96250 | 9.6 | - | 9.1 | 9.6
100 | 1 | 0.68386 | 68.4 | - | 50.0 | 72.7
1000 | 0.1 | 0.20913 | 209.1 | 209.4 | 90.9 | 210.5
10000 | 0.01 | 0.03776 | 377.6 | 377.6 | 99.0 | 259.7
100000 | 0.001 | 0.00550 | 549.8 | 549.8 | 99.9 | 266.0
conductivity in W/(m K):
bulk path nm | bulk | film exact | a=1 | a=8/3
10 | 1.67 | 1.60 | 1.52 | 1.61
100 | 16.67 | 11.40 | 8.33 | 12.12
1000 | 166.67 | 34.86 | 15.15 | 35.09
10000 | 1666.67 | 62.93 | 16.50 | 43.29
100000 | 16666.67 | 91.64 | 16.65 | 44.33
log growth per decade of bulk path: 172.7 nm
computed growth, last decade: 172.2 nm
angular parts of effective path, bulk path 100000 nm:
  mu 0.1 to 1: 135.4 nm
  mu 0.01 to 0.1: 170.1 nm
  mu 0.001 to 0.01: 152.9 nm
  mu 0 to 0.001: 91.5 nm
heat share of mu < 0.1: film 0.754, bulk 0.149
effective path / thickness at delta = 1e-5, 1e-6:
  all directions 8.952, 10.679
  only mu > 0.1 1.356, 1.356
directional rule at delta = 1e-4: 7.053 thicknesses
  exact there: 7.225 thicknesses
multiple a needed to make the rule exact:
  delta 0.0001: a = 7.230
  delta 0.001: a = 5.529
  delta 0.01: a = 3.924
  delta 0.1: a = 2.644
  delta 1: a = 2.163
  delta 10: a = 2.567
minimum a = 2.156 at delta = 0.790
a = 8/3 crosses exact curve at delta = 0.0950
largest excess of 8/3 rule: 9.87 percent at delta = 0.38
wire effective path / diameter, bulk path 10, 100, 1000 diameters:
  0.8726, 0.9787, 0.9970
tests ok
```
